# Loss of magnons degenerate with uniform precession above 45° magnetization tilt: verification in Python

```python
# RESULT UNDER TEST: in an ultrathin isotropic ferromagnetic film, magnons
# degenerate with uniform precession exist only if the magnetization is tilted
# by less than 45 degrees out of the film plane.
# Symbols (fields in tesla, lengths in nm, frequencies divided by gamma):
#   tilt   angle of the magnetization from the film plane
#   phi    angle of the in-plane wavevector k from the projection of M
#   b_int  static internal field along M;  B_SAT  saturation induction mu0*Ms
#   D_EX   exchange stiffness 2A/Ms in T nm^2;  THICK  film thickness
#   u      thickness-averaged demagnetizing factor along k
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for a thin fcc-Ni film at room temperature
B_SAT = 0.60            # T
A_EX = 8e-12            # J/m
G_FACTOR = 2.2
ALPHA = 0.04            # Gilbert damping
K_CRYSTAL = 5e3         # J/m^3, magnitude of the cubic anisotropy
THICK = 5.0             # nm
F_RES = 10.0            # GHz
ALPHA_LOW = 1e-4        # hypothetical low damping, for comparison

M_SAT = B_SAT / const.mu_0
D_EX = 2 * A_EX / M_SAT * 1e18
GAMMA = G_FACTOR * const.value("Bohr magneton") / const.h * 1e-9  # GHz/T
OMEGA_RES = F_RES / GAMMA
deg = np.pi / 180


def demag_u(k):
    x = k * THICK
    return 1 + np.expm1(-x) / x


def omega_sq(k, phi, tilt, b_int, b_sat=B_SAT, d_ex=D_EX):
    """Derived closed dispersion of the thickness-averaged film."""
    u, q = demag_u(k), d_ex * k**2
    c2, s2 = np.cos(tilt)**2, np.sin(phi)**2
    cos2t = np.cos(2 * tilt)
    trace = 2 * b_int + b_sat * c2 + b_sat * u * (-cos2t + c2 * s2)
    dip = -b_int * cos2t + c2 * s2 * (b_int + b_sat * (1 - u))
    return b_int * (b_int + b_sat * c2) + b_sat * u * dip + q * trace + q**2


def film_mode(k, phi, tilt, b_int, b_sat=B_SAT, d_ex=D_EX, layers=6,
              b_perp=0.0, b_cross=0.0):
    """Lowest mode of a layer-resolved film, by diagonalization."""
    h = THICK / layers
    z = (np.arange(layers) + 0.5) * h
    dz = z[:, None] - z[None, :]
    if k == 0:
        even = np.zeros((layers, layers))
        odd = even
    else:
        even = np.exp(-k * abs(dz)) * 2 * np.sinh(k * h / 2)**2 / (k * h)
        odd = np.sign(dz) * even
        np.fill_diagonal(even, 1 + np.expm1(-k * h) / (k * h))
    one = np.eye(layers)
    bonds = np.eye(layers, k=1) + np.eye(layers, k=-1)
    laplace = np.diag(bonds.sum(axis=1)) - bonds
    kv = np.array([np.cos(phi), np.sin(phi), 0.0])
    zv = np.array([0.0, 0.0, 1.0])
    e1 = np.array([np.sin(tilt), 0.0, -np.cos(tilt)])
    e2 = np.array([0.0, 1.0, 0.0])
    kk, zz = np.outer(kv, kv), np.outer(zv, zv)
    mixed = np.outer(kv, zv) + np.outer(zv, kv)
    local = (b_int + d_ex * k**2) * np.eye(3) + (b_sat - b_perp) * zz
    local = local + b_cross * (np.outer(e1, e2) + np.outer(e2, e1))
    stiff = np.kron(one, local) + d_ex / h**2 * np.kron(laplace, np.eye(3))
    stiff = stiff + b_sat * (np.kron(even, kk - zz) + 1j * np.kron(odd, mixed))
    to_transverse = np.kron(one, np.column_stack([e1, e2]))
    stiff = to_transverse.T @ stiff @ to_transverse
    turn = np.kron(one, np.array([[0.0, -1.0], [1.0, 0.0]]))
    freq = np.linalg.eigvals(turn @ stiff).imag
    return freq[freq > 0].min()


def internal_field(tilt):
    """Internal field that puts the uniform mode at the set frequency."""
    half = B_SAT * np.cos(tilt)**2 / 2
    return -half + np.sqrt(half**2 + OMEGA_RES**2)


def applied_field(tilt):
    b = internal_field(tilt)
    bx, bz = b * np.cos(tilt), (b + B_SAT) * np.sin(tilt)
    return np.hypot(bx, bz), np.arctan2(bz, bx)


# Demagnetizing factor against its definition as a Fourier integral
for kd in (0.5, 2.0):
    x = np.arange(-100000, 100001) * 0.02
    integrand = np.sinc(x / np.pi)**2 * kd**2 / (kd**2 + 4 * x**2)
    assert abs(integrand.sum() * 0.02 / np.pi - demag_u(kd / THICK)) < 1e-7

# Equilibrium and uniform frequency against the macrospin energy
for tilt in (30 * deg, 60 * deg):
    b0, field_angle = applied_field(tilt)

    def energy(t, p):
        zeeman = (np.cos(t) * np.cos(p) * np.cos(field_angle)
                  + np.sin(t) * np.sin(field_angle))
        return -b0 * zeeman + B_SAT * np.sin(t)**2 / 2

    found = minimize_scalar(lambda t: energy(t, 0.0), bounds=(0, np.pi / 2),
                            method="bounded", options={"xatol": 1e-10}).x
    assert abs(found - tilt) < 1e-5
    s = 1e-3
    e0 = energy(tilt, 0.0)
    c_t = (energy(tilt + s, 0) + energy(tilt - s, 0) - 2 * e0) / s**2
    c_p = (energy(tilt, s) + energy(tilt, -s) - 2 * e0) / s**2
    assert abs(np.sqrt(c_t * c_p) / np.cos(tilt) / OMEGA_RES - 1) < 1e-4

# Closed dispersion against the projected tensor of a single rigid layer
rng = np.random.default_rng(4)
for _ in range(100):
    k, phi = rng.uniform(0.01, 0.8), rng.uniform(0, 2 * np.pi)
    tilt, b = rng.uniform(0, np.pi / 2), rng.uniform(0.3, 1.5)
    exact = film_mode(k, phi, tilt, b, layers=1)
    assert abs(exact**2 / omega_sq(k, phi, tilt, b) - 1) < 1e-9

# No degenerate magnon beyond 45 degrees: random layer-resolved films
smallest_rise = np.inf
for _ in range(400):
    tilt = rng.uniform(45, 89.9) * deg
    b, bs, dx = rng.uniform(0.02, 2), rng.uniform(0.1, 2), rng.uniform(20, 60)
    k, phi = 10**rng.uniform(-4, -0.3), rng.uniform(0, 2 * np.pi)
    rise = (film_mode(k, phi, tilt, b, bs, dx)
            - film_mode(0, phi, tilt, b, bs, dx))
    smallest_rise = min(smallest_rise, rise)
assert smallest_rise > 0

# Tilt at which the initial slope changes sign, with and without a
# perpendicular uniaxial anisotropy field
K_TINY = 1e-5 / THICK


def initial_slope(tilt, phi, b, **extra):
    return (film_mode(K_TINY, phi, tilt, b, **extra)
            - film_mode(0, phi, tilt, b, **extra)) / K_TINY


b45 = internal_field(45 * deg)
tilt_free = brentq(lambda t: initial_slope(t, 0.0, b45), 0.5, 1.1) / deg
tilt_perp = brentq(lambda t: initial_slope(t, 0.0, b45, b_perp=0.3),
                   0.5, 1.1) / deg
assert abs(tilt_free - 45) < 0.02 and abs(tilt_perp - 45) < 0.02

# Model coupling of the two transverse axes, with the full strength 2K/Ms;
# a real cubic anisotropy energy of this size shifts the angle less
b_crystal = 2 * K_CRYSTAL / M_SAT
phi_scan = np.linspace(-15, 15, 121) * deg


def lowest_slope(tilt):
    return min(initial_slope(tilt, p, b45, b_cross=b_crystal)
               for p in phi_scan)


tilt_crystal = brentq(lowest_slope, 0.7, 0.9, xtol=1e-6) / deg
assert abs(tilt_crystal - 45) < 1

# Worked example at fixed resonance frequency
rows = []
for tilt_deg in (0, 15, 30, 40, 44, 45, 60, 90):
    tilt = tilt_deg * deg
    b = internal_field(tilt)
    b0, field_angle = applied_field(tilt)
    uniform = film_mode(0, 0.0, tilt, b)
    assert abs(uniform / OMEGA_RES - 1) < 1e-9
    head = (tilt_deg, b * 1e3, b0 * 1e3, field_angle / deg)
    if tilt_deg < 45:
        a = B_SAT * b * THICK * np.cos(2 * tilt) / 2
        c = D_EX * (2 * b + B_SAT * np.cos(tilt)**2)
        k_rule = a / c
        k_deg = brentq(lambda k: film_mode(k, 0.0, tilt, b) - uniform,
                       0.3 * k_rule, 2 * k_rule)
        assert abs(k_deg / k_rule - 1) < 0.03
        dip = uniform - film_mode(k_deg / 2, 0.0, tilt, b)
        assert abs(dip / (a**2 / (4 * c) / (2 * uniform)) - 1) < 0.03
        sin2 = b * np.cos(2 * tilt) / ((b + B_SAT) * np.cos(tilt)**2)
        phi_rule = np.arcsin(np.sqrt(sin2))
        phi_c = brentq(lambda p: initial_slope(tilt, p, b), 0, np.pi / 2)
        assert abs(phi_c - phi_rule) < 0.3 * deg
        rows.append(head + (phi_rule / deg, 2 * np.pi / k_deg,
                            dip * GAMMA * 1e3))
        if tilt_deg == 0:
            k_flat, dip_flat = k_deg, dip * GAMMA * 1e3
            averaged = np.sqrt(omega_sq(k_deg / 2, 0.0, tilt, b))
            layered = film_mode(k_deg / 2, 0.0, tilt, b)
            thickness_error = abs(averaged - layered) * GAMMA * 1e3
            assert thickness_error < 0.02 * dip_flat
    else:
        lowest = min(film_mode(k, p, tilt, b) - uniform
                     for k in np.logspace(-5, -0.3, 30)
                     for p in np.linspace(0, np.pi / 2, 13))
        assert lowest > 0
        rows.append(head)

# Gilbert linewidth against the eigenvalues of damped precession
b_flat = internal_field(0.0)
turn = np.array([[0.0, -1.0], [1.0, 0.0]])
stiff = np.diag([b_flat + B_SAT, b_flat])
damped = np.linalg.eigvals(np.linalg.inv(np.eye(2) - ALPHA * turn)
                           @ turn @ stiff)
width_flat = ALPHA * (2 * b_flat + B_SAT)
assert abs(-2 * damped.real[0] / width_flat - 1) < 0.01
width_flat *= GAMMA * 1e3


def magnon_count(tilt, alpha, n_k=6000, n_phi=400):
    """Lorentzian-weighted magnons at resonance, per um^2 and GHz."""
    b = internal_field(tilt)
    half = alpha * (2 * b + B_SAT * np.cos(tilt)**2) / 2 * GAMMA
    s = (np.arange(n_k) + 0.5) / n_k
    k_max = 3 / THICK
    k, dk = k_max * s**3, 3 * k_max * s**2 / n_k
    total = 0.0
    for phi in (np.arange(n_phi) + 0.5) * np.pi / 2 / n_phi:
        shift = np.sqrt(omega_sq(k, phi, tilt, b)) * GAMMA - F_RES
        total += np.sum(k * dk * half / np.pi / (shift**2 + half**2))
    return total * 4 * (np.pi / 2 / n_phi) / (2 * np.pi)**2 * 1e6


counts = {(t, a): magnon_count(t * deg, a)
          for t in (0, 30, 60) for a in (ALPHA, ALPHA_LOW)}
for t in (0, 60):
    coarse = magnon_count(t * deg, ALPHA_LOW, 3000, 200)
    assert abs(coarse / counts[t, ALPHA_LOW] - 1) < 0.02
ratio_ni = counts[60, ALPHA] / counts[0, ALPHA]
ratio_low = counts[60, ALPHA_LOW] / counts[0, ALPHA_LOW]
assert ratio_low < 0.1 and ratio_ni > 0.5
assert width_flat > dip_flat

k_light = 2 * np.pi * F_RES * 1e9 / const.c * 1e-9
assert k_light < 1e-3 * k_flat

print("INPUTS (rough typical fcc-Ni, room temperature)")
print(f"saturation induction      {B_SAT:.2f} T")
print(f"exchange constant A       {A_EX*1e12:.1f} pJ/m")
print(f"g factor                  {G_FACTOR:.1f}")
print(f"Gilbert damping           {ALPHA:.2f}")
print(f"crystal anisotropy size   {K_CRYSTAL/1e3:.1f} kJ/m^3")
print(f"thickness                 {THICK:.1f} nm")
print(f"resonance frequency       {F_RES:.1f} GHz")
print("DERIVED")
print(f"exchange stiffness D      {D_EX:.2f} T nm^2")
print(f"gamma/2pi                 {GAMMA:.2f} GHz/T")
print(f"resonance omega/gamma     {OMEGA_RES*1e3:.1f} mT")
print("BY TILT OF M: internal field, applied field, field angle")
for r in rows:
    print(f"tilt {r[0]:2d} deg: {r[1]:.1f} mT, {r[2]:.1f} mT, {r[3]:.2f} deg")
print("DEGENERATE MAGNONS: phi_c, wavelength and dip at phi=0")
for r in rows:
    if len(r) > 4:
        print(f"tilt {r[0]:2d} deg: {r[4]:.2f} deg, {r[5]:.0f} nm, "
              f"{r[6]:.3g} MHz")
    else:
        print(f"tilt {r[0]:2d} deg: none")
print("TILT WHERE THE INITIAL SLOPE CHANGES SIGN (layered film)")
print(f"isotropic film            {tilt_free:.2f} deg")
print(f"0.3 T normal anisotropy   {tilt_perp:.2f} deg")
print(f"model crystal coupling    {tilt_crystal:.2f} deg")
print("NEGLECTED EFFECTS (M in plane unless stated)")
print(f"crystal anisotropy field  {b_crystal*1e3:.1f} mT")
print(f"thickness nonuniformity   {thickness_error:.2g} MHz")
print(f"degenerate k at phi=0     {k_flat*1e3:.2f} rad/um")
print(f"k of light at 10 GHz      {k_light*1e3:.2g} rad/um")
print(f"Gilbert full linewidth    {width_flat:.0f} MHz")
print(f"linewidth / dip depth     {width_flat/dip_flat:.0f}")
print("MAGNONS AT RESONANCE per um^2 per GHz: Ni, low damping")
for t in (0, 30, 60):
    print(f"tilt {t:2d} deg: {counts[t, ALPHA]:.3g}, "
          f"{counts[t, ALPHA_LOW]:.3g}")
print(f"low damping used          {ALPHA_LOW:.0e}")
print(f"ratio 60 to 0 deg, Ni     {ratio_ni:.2f}")
print(f"ratio 60 to 0 deg, low    {ratio_low:.3f}")
print("PASS")
```

It prints:

```
INPUTS (rough typical fcc-Ni, room temperature)
saturation induction      0.60 T
exchange constant A       8.0 pJ/m
g factor                  2.2
Gilbert damping           0.04
crystal anisotropy size   5.0 kJ/m^3
thickness                 5.0 nm
resonance frequency       10.0 GHz
DERIVED
exchange stiffness D      33.51 T nm^2
gamma/2pi                 30.79 GHz/T
resonance omega/gamma     324.8 mT
BY TILT OF M: internal field, applied field, field angle
tilt  0 deg: 142.1 mT, 142.1 mT, 0.00 deg
tilt 15 deg: 148.8 mT, 241.3 mT, 53.43 deg
tilt 30 deg: 170.1 mT, 412.3 mT, 69.07 deg
tilt 40 deg: 193.4 mT, 531.0 mT, 73.80 deg
tilt 44 deg: 204.7 mT, 578.1 mT, 75.24 deg
tilt 45 deg: 207.7 mT, 589.7 mT, 75.58 deg
tilt 60 deg: 258.3 mT, 754.5 mT, 80.14 deg
tilt 90 deg: 324.8 mT, 924.8 mT, 90.00 deg
DEGENERATE MAGNONS: phi_c, wavelength and dip at phi=0
tilt  0 deg: 25.95 deg, 875 nm, 18.1 MHz
tilt 15 deg: 25.44 deg, 936 nm, 15.3 MHz
tilt 30 deg: 22.56 deg, 1310 nm, 7.24 MHz
tilt 40 deg: 15.58 deg, 3096 nm, 1.21 MHz
tilt 44 deg: 7.53 deg, 14147 nm, 0.0564 MHz
tilt 45 deg: none
tilt 60 deg: none
tilt 90 deg: none
TILT WHERE THE INITIAL SLOPE CHANGES SIGN (layered film)
isotropic film            45.00 deg
0.3 T normal anisotropy   45.00 deg
model crystal coupling    45.07 deg
NEGLECTED EFFECTS (M in plane unless stated)
crystal anisotropy field  20.9 mT
thickness nonuniformity   5.8e-09 MHz
degenerate k at phi=0     7.18 rad/um
k of light at 10 GHz      0.00021 rad/um
Gilbert full linewidth    1089 MHz
linewidth / dip depth     60
MAGNONS AT RESONANCE per um^2 per GHz: Ni, low damping
tilt  0 deg: 24.4, 32.3
tilt 30 deg: 25.7, 30.3
tilt 60 deg: 23.6, 1.06
low damping used          1e-04
ratio 60 to 0 deg, Ni     0.96
ratio 60 to 0 deg, low    0.033
PASS
```
